# Damping-Like Torkance of a Symmetric Tunnel Junction from Collinear Conductances

## Form of the answer from symmetry and dimensions

Two identical ferromagnetic electrodes, L and R, are separated by a thin barrier that is mirror symmetric, with equivalent interfaces on the two sides. The unit vectors $m_L$ and $m_R$ point along the net electron spin of each electrode and enclose the angle $\theta$. The exchange torque on R turns its moment without changing its length, so it is perpendicular to $m_R$. Without spin–orbit coupling the two moments supply the only directions in spin space. The part of the torque that is linear in the voltage $V$ is therefore

$$T_R=aV\,m_R\times(m_L\times m_R)+bV\,m_R\times m_L .$$

The first term lies in the plane of the moments and is called damping-like. The second is normal to that plane and is called field-like. In general $a$ and $b$ may depend on $\cos\theta$.

A torque per volt has the dimension of angular momentum per charge times conductance. In weak tunnelling the torque per volt and the conductances are all proportional to the tunnelling probability. If $a$ is fixed by the parallel and antiparallel conductances $G_P$ and $G_{AP}$, it must therefore be $\hbar/e$ times a function of first degree in them.

Reversing the spin polarization $p$ of both electrodes, with the moments held fixed, reverses the spin carried by the current. Thus $a$ is odd in $p$. The collinear conductances do not change, because they compare one electrode with the other. They can yield $|a|$ but not its sign, and a square root of an expression even in $p$ is the natural form. The derivation gives

$$|a|=\frac{\hbar}{4e}\sqrt{G_P^2-G_{AP}^2},\qquad \left|\frac{dT_R}{dV}\right|_{\text{damping-like}}=|a|\sin\theta .$$

The sine is the length of $m_R\times(m_L\times m_R)=m_L-\cos\theta\,m_R$, whose square is $1-2\cos^2\theta+\cos^2\theta=\sin^2\theta$.

## Conventions and assumptions

Here $e>0$. Positive $V$ raises the electron energies in L by $eV$, so electrons flow from L to R and R is at the higher electric potential. The current $I$ is $e$ times the number of electrons per second going from L to R. A torque is the rate at which an electrode's moment gains spin angular momentum.

The label $\sigma=+1$ means spin along the electrode's own $m$, and $\sigma=-1$ means spin against it. The densities of states at the Fermi energy are $\rho_+$ and $\rho_-$. Define

$$N=\rho_++\rho_-,\qquad D=\rho_+-\rho_-,\qquad p=D/N .$$

Although $+$ labels the majority of all electrons, $p$ may be negative, since it concerns the Fermi energy alone.

The Julliere model assumes weak elastic tunnelling, conserved spin in the barrier, and a rate equal to the product of two densities of states and one common factor. The torque calculation further assumes small bias and complete absorption of transverse spin inside each electrode. Spin loss to the lattice is neglected over the distance in which this absorption occurs.

## Conductance at any angle

Let $M$ be the common tunnelling matrix element. An electron with spin $\sigma$ in L and $\sigma'$ in R has the spin overlap

$$|\langle\sigma'_R|\sigma_L\rangle|^2=\mathrm{Tr}\left[\frac{1+\sigma m_L\cdot s}{2}\,\frac{1+\sigma' m_R\cdot s}{2}\right],$$

where $s$ is the vector of Pauli matrices. Terms with a single Pauli matrix have zero trace. The unit matrix has trace 2, and $\mathrm{Tr}[(m_L\cdot s)(m_R\cdot s)]=2\cos\theta$. The overlap is therefore $(1+\sigma\sigma'\cos\theta)/2$.

The golden rule contains the integral of the difference between the two Fermi functions, which equals $eV$. Multiplying the rate by $e$ and dividing by $V$ gives

$$G_{\sigma\sigma'}=K\rho_\sigma\rho_{\sigma'}\frac{1+\sigma\sigma'\cos\theta}{2},\qquad K=\frac{2\pi e^2}{\hbar}|M|^2 .$$

Since $\sum_\sigma\rho_\sigma=N$ and $\sum_\sigma\sigma\rho_\sigma=D$, the sum over all four spin pairs is

$$G(\theta)=\frac K2\left(N^2+D^2\cos\theta\right).$$

Setting $\theta=0$ and $\theta=\pi$ gives

$$G_P=\frac K2(N^2+D^2)=K(\rho_+^2+\rho_-^2),$$

$$G_{AP}=\frac K2(N^2-D^2)=2K\rho_+\rho_- .$$

Their sum is $KN^2$ and their difference is $KD^2$. With $G_0=(G_P+G_{AP})/2=KN^2/2$,

$$G_P^2-G_{AP}^2=(KN^2)(KD^2),$$

$$\sqrt{G_P^2-G_{AP}^2}=KN|D|=2G_0|p| .$$

Dividing the difference by the sum gives $p^2=(G_P-G_{AP})/(G_P+G_{AP})$. The polarization magnitude thus follows from the same two measurements.

## Torque from spin balance

Consider a plane in each electrode deep enough for the transverse spin to have vanished. There each electron carries $\sigma\hbar/2$ along the local moment. The spin flux through the plane in L, counted from L to R, is

$$J_L=\frac{\hbar V}{2e}\sum_{\sigma\sigma'}\sigma G_{\sigma\sigma'} .$$

In the first term of $G_{\sigma\sigma'}$ the sum is $\sum\sigma\rho_\sigma\sum\rho_{\sigma'}=DN$. In the second, $\sigma^2=1$ leaves $\cos\theta\sum\rho_\sigma\sum\sigma'\rho_{\sigma'}=ND\cos\theta$. Hence

$$J_L=\frac{\hbar V}{2e}\frac K2 ND(1+\cos\theta)=\frac{\hbar}{4e}KNDV(1+\cos\theta).$$

In R the weight is $\sigma'$ instead of $\sigma$. For identical electrodes the sum is the same, so $J_R=J_L=J$.

In a steady state the conduction electrons between the planes store no further spin. The flux that enters and does not leave is given to the two moments:

$$T_L+T_R=J\,m_L-J\,m_R .$$

Each torque is perpendicular to its own moment. The in-plane parts can therefore be written

$$T_R=A(m_L-\cos\theta\,m_R),\qquad T_L=B(m_R-\cos\theta\,m_L).$$

For $0<\theta<\pi$ the two moments are linearly independent, and their coefficients in the balance must agree separately:

$$A-B\cos\theta=J,\qquad B-A\cos\theta=-J .$$

Adding the equations gives $(A+B)(1-\cos\theta)=0$, hence $B=-A$. Subtracting the second from the first gives $(A-B)(1+\cos\theta)=2J$, hence

$$A=\frac{J}{1+\cos\theta}=\frac{\hbar}{4e}KNDV .$$

The angular factor has cancelled. Since $A=aV$ and $KN|D|$ is the root found above,

$$a=\mathrm{sgn}(p)\,\frac{\hbar}{4e}\sqrt{G_P^2-G_{AP}^2}.$$

This proves the stated torkance. One factor $1/2$ in the prefactor is the electron spin in units of $\hbar$; the other comes from the spin overlap. At $\theta=0$ and $\pi$ the torque vanishes by continuity.

For $p>0$ and $V>0$, R is turned toward $m_L$. The coefficient $B=-A$ means that L is turned away from $m_R$. Reversing $V$ reverses both torques, and so does reversing $p$ at fixed $V$.

## Flux inside the barrier and unequal electrodes

The same balance can be read at a plane inside the barrier. This form also covers unequal electrodes. Now let $N_L,D_L,p_L$ and $N_R,D_R,p_R$ describe the two sides, with $G_0=KN_LN_R/2$. The previous sums become

$$J_L=\frac{\hbar V}{4e}K(D_LN_R+N_LD_R\cos\theta)=\frac{\hbar G_0V}{2e}(p_L+p_R\cos\theta),$$

$$J_R=\frac{\hbar G_0V}{2e}(p_R+p_L\cos\theta).$$

Let $Q$ be the in-plane spin flux in the barrier. No torque acts along $m_L$ in electrode L, so $Q\cdot m_L=J_L$. Likewise $Q\cdot m_R=J_R$. These two projections fix

$$Q=\frac{\hbar G_0V}{2e}(p_Lm_L+p_Rm_R),$$

as taking the scalar products confirms. The torque on R is the part of $Q$ perpendicular to $m_R$:

$$T_R=\frac{\hbar G_0V}{2e}p_L(m_L-\cos\theta\,m_R).$$

The torque on L is $J_Lm_L-Q$, which gives

$$T_L=-\frac{\hbar G_0V}{2e}p_R(m_R-\cos\theta\,m_L).$$

Each electrode is thus turned by the polarization of the other.

The conductances are now $G_P=G_0(1+p_Lp_R)$ and $G_{AP}=G_0(1-p_Lp_R)$. For $p_Lp_R>0$ their root is $2G_0\sqrt{p_Lp_R}$. The symmetric formula then gives the geometric mean of the two torque magnitudes, and the true torque on R is the formula's value multiplied by $\sqrt{p_L/p_R}$. Two collinear conductances cannot determine $p_L$ and $p_R$ separately.

## Fixed current and the fully polarized limit

A circuit that fixes current instead of voltage needs a different angular law. In the symmetric junction $I=G_0V(1+p^2\cos\theta)$, while the torque magnitude is $\hbar G_0|pV|\sin\theta/(2e)$. Eliminating $V$ gives

$$|T_R|=\frac{\hbar |I|}{2e}\,\frac{|p|\sin\theta}{1+p^2\cos\theta}.$$

At $\theta=90^\circ$ each transmitted electron delivers $|p|\hbar/2$ to R. The simple sine law holds at fixed voltage; the denominator is needed at fixed current.

For $|p|=1$ the antiparallel conductance vanishes and $|a|=\hbar G_P/(4e)$. At fixed current the torque becomes $(\hbar|I|/2e)\tan(\theta/2)$, which grows without limit near $\theta=\pi$. The voltage needed to hold the current grows as well, so the small-bias assumption fails there. At fixed small voltage the torque remains finite.

## Many channels: an upper bound

The Julliere product assumes that every state on one side couples equally to every state on the other. In a clean crystalline barrier the transverse wave vector may instead be conserved. The junction is then a set of parallel channels $k$, each with its own $G_{0k}$ and $p_k$.

Write $\langle\cdot\rangle$ for an average weighted by $G_{0k}$, and let $G_0$ be the sum of the $G_{0k}$. Adding conductances and torques gives

$$G_P+G_{AP}=2G_0,\qquad G_P-G_{AP}=2G_0\langle p^2\rangle,\qquad a=\frac{\hbar G_0}{2e}\langle p\rangle .$$

The formula contains $\sqrt{\langle p^2\rangle}$, whereas the torque contains $\langle p\rangle$. A variance cannot be negative, so $\langle p\rangle\le\sqrt{\langle p^2\rangle}$. If every $p_k$ lies between 0 and 1, then $p_k^2\le p_k$ and $\langle p\rangle\ge\langle p^2\rangle$. Therefore

$$\frac{\hbar}{4e}(G_P-G_{AP})\le a\le\frac{\hbar}{4e}\sqrt{G_P^2-G_{AP}^2}.$$

The upper limit is reached when all channels have the same polarization. The lower limit is reached when each is either unpolarized or fully polarized. A spin-independent leakage path counts as a channel with $p_k=0$. If channels have polarizations of both signs, the lower limit no longer applies.

## Field-like torque in the symmetric junction

The argument needs the barrier and its two interfaces to be mirror symmetric. Exchange L and R by reflection, then rotate the spins by $180^\circ$ about $m_L+m_R$. This restores the two moments but changes $V$ to $-V$ and reverses the normal to their plane. Hence the normal torques obey $T_R^\perp(V)=-T_L^\perp(-V)$.

No normal spin flux remains deep in the electrodes, so the balance also requires $T_L^\perp=-T_R^\perp$. Together these give $T_R^\perp(V)=T_R^\perp(-V)$. The field-like torque is even in voltage and its linear coefficient $b$ is zero. A torque at zero bias and a quadratic term remain possible, so a simulation at finite bias may still need them. Identical electrode materials alone are not enough. If the two interfaces differ, the effective polarizations differ, the in-plane torques split as for unequal electrodes, and $b$ need not vanish. In the chain described next, a six-site barrier with end energies 2.2 and 3.8 instead of 3 puts the torque on R 7 % above the formula and that on L 7 % below, and gives $|b|$ of about 8 % of $|a|$.

## Test against scattering states

The formula was tested on a tight-binding chain whose scattering states give the charge and spin currents directly, without the golden rule. The torques were obtained from the spin flux in the barrier. Transverse spin does not decay in a single clean chain, so its complete absorption in the electrodes is assumed here, not tested. In units of the hopping strength, with the Fermi energy at zero, the lead site energies were 0 and $-1.6$ for the two spins and the barrier site energy was 3.

At $70^\circ$ the relative error of the torque formula was $3.8\times10^{-3}$ for two barrier sites and $3.8\times10^{-8}$ for eight. Each two added sites reduced it about 46 times. This rate can be explained. In the barrier the amplitude falls by $\lambda$ per site, where $\lambda+1/\lambda=3$ and $\lambda=0.382$. Corrections to weak tunnelling are smaller than the leading term by one power of the transmission, which falls by $\lambda^4\approx1/47$ over two sites.

With eight barrier sites, the laws for conductance, longitudinal spin flux and both torques held at 20, 70, 90 and 140 degrees within a relative tolerance of $10^{-4}$. The linear field-like flux cancelled between electrons arriving from the two sides. Reversing the polarization reversed the torque and left the conductances unchanged.

For unequal leads with polarizations 0.4375 and 0.2947, the torque ratio was 1.484, in agreement with the ratio of the polarizations. Three parallel channels with different polarizations gave a torque equal to 0.934 of the formula. It lay above the lower limit of 0.439 of the formula, as the bounds require.

## Worked junction

Take a round junction 60 nm in diameter, with a resistance-area product of $5\ \Omega\,\mu\mathrm{m}^2$ in the parallel state and a magnetoresistance $(G_P-G_{AP})/G_{AP}$ of 120 %. The area is $\pi(60\ \mathrm{nm})^2/4=2.827\times10^{-3}\ \mu\mathrm{m}^2$. Hence

$$R_P=\frac{5}{2.827\times10^{-3}}\ \Omega=1768\ \Omega,\qquad R_{AP}=2.2R_P=3890\ \Omega .$$

The conductances are $G_P=0.5655$ mS and $G_{AP}=0.2570$ mS. Their difference is 0.3085 mS and their sum is 0.8225 mS, so

$$|p|=\sqrt{0.3085/0.8225}=0.612,$$

$$\sqrt{G_P^2-G_{AP}^2}=\sqrt{0.3085\times0.8225}\ \mathrm{mS}=0.504\ \mathrm{mS}.$$

Multiplication by $\hbar/(4e)$ gives a torkance at $90^\circ$ of

$$|a|=8.3\times10^{-20}\ \mathrm{N\,m/V},$$

or 0.25 in units of $(\hbar/2e)\,\mathrm{k}\Omega^{-1}$. At 0.1 V the torque is $8.3\times10^{-21}$ N m. The current at this angle is $0.411\ \mathrm{mS}\times0.1\ \mathrm V=41\ \mu\mathrm A$, and each electron delivers 0.61 of $\hbar/2$.

The root is already $0.504/0.5655=0.89$ of $G_P$. At fixed $G_P$, a larger magnetoresistance could therefore raise the predicted torkance by at most about 12 %. Lowering the resistance-area product at fixed magnetoresistance raises it in proportion to $G_P$.

Small measurement errors enter as

$$\frac{\delta|a|}{|a|}=\frac{G_P\,\delta G_P-G_{AP}\,\delta G_{AP}}{G_P^2-G_{AP}^2}.$$

Here a 1 % error in $G_P$ alone changes the torkance by $0.5655^2/0.5037^2=1.26$ %. The same relative error in $G_{AP}$ alone changes it by 0.26 % in the opposite direction.

## Comparison with real junctions

The chosen size, resistance and magnetoresistance are rough typical values for CoFeB/MgO/CoFeB memory cells. Crystalline MgO selects electron states by symmetry and transverse wave vector, so it does not obey the separable Julliere rate. For symmetric channels with non-negative polarizations, the bounds place this junction's torkance between $5.1\times10^{-20}$ and $8.3\times10^{-20}$ N m/V. A ratio $p_L/p_R=1.2$ would instead put the torque on R 10 % above the formula. Incomplete absorption of transverse spin can move the result outside both estimates, as shown next.

## Absorption of transverse spin

Majority and minority waves have different wave numbers, so transverse spin precesses as it enters an electrode. It disappears when the phases of many channels spread or when one component decays.

For a clean free-electron electrode with assumed wave numbers 10.5 and $4.4\ \mathrm{nm}^{-1}$, behind a 1 nm barrier of height 1 eV and effective mass 0.4 electron masses, a fraction 0.87 of the transverse flux survives after 1.5 nm. This estimate weights each channel by its decay in the barrier alone and leaves out the spin-dependent transmission at the electrode surface. Including that transmission lowers the fraction to about 0.7–0.8. The wave numbers only illustrate the precession; such an electrode would not reproduce the magnetoresistance of the worked junction. Tunnelling favours nearly normal incidence, which keeps the phases close together. After 100 nm the fraction is 0.04 with the barrier weight alone and about 0.02 with the surface transmission included.

If the surviving flux leaves a 1.5 nm layer without reflection, it must be subtracted from the incoming flux. Depending on its precession angle, the damping-like torque then lies between roughly 0.1 and 1.9 times its value for complete absorption. A field-like part linear in $V$ can also appear, even in a symmetric junction, because escaping transverse spin removes the condition $T_L^\perp=-T_R^\perp$.

Rapid decay restores the assumption. With an assumed decay length of 0.5 nm, the fraction surviving through 1.5 nm is $e^{-3}=0.05$. In bcc Fe and CoFe the states that tunnel best through MgO lack a propagating minority partner at the Fermi energy, which favours such decay. The length of 0.5 nm is an illustrative value.

## Bias, temperature and contacts

Suppose the magnetoresistance falls as $1/[1+(V/0.5\ \mathrm V)^2]$ with $G_P$ held fixed. The formula then changes by a factor 0.994 at 0.1 V and 0.876 at 0.5 V. These factors show how the changed magnetoresistance alters the formula's result; they do not establish its validity at finite bias, where inelastic tunnelling may carry charge and spin in different proportions. At 0.1 V the field in a 1 nm barrier is 1 MV/cm, well below a rough breakdown field of 10 MV/cm.

For the barrier above, thermal smearing at 300 K raises the transmission by roughly 1 %. This effect is included if both conductances are measured at the operating temperature, provided the polarization varies little over the thermal window. Different energies act as parallel channels, so otherwise the formula is again an upper bound. Thermal spin fluctuations are not included in this estimate.

The mean transmission per channel is about $6\times10^{-4}$, counting all channels allowed by the larger wave number. If the current is confined to channels near normal incidence, with squared transverse wave number up to about $3\ \mathrm{nm}^{-2}$, the estimate rises to about 0.02. Corrections to weak tunnelling scale with this transmission, with a prefactor that depends on the junction. In the chain with two barrier sites the transmission per spin is about 0.03 and the error is below 0.5 %, for a polarization that is not small. Where the polarization nearly cancels, the leading part of $G_P-G_{AP}$, proportional to $p^2$, is small. Corrections to this difference can then make the relative error of the formula much larger.

If $50\ \Omega$ of each measured resistance belongs to the contacts, removing it raises the torkance per volt across the junction by 3.3 %.

## Use in a macrospin equation

Let R have saturation magnetization $M_s$, volume $\Omega$ and gyromagnetic ratio of magnitude $\gamma$. Its spin angular momentum has magnitude $M_s\Omega/\gamma$, so the damping-like term in its equation of motion is

$$\left(\frac{dm_R}{dt}\right)_{\text{damping-like}}=\frac{\gamma aV}{M_s\Omega}\,m_R\times(m_L\times m_R).$$

The magnetization directions are opposite to the electron-spin directions. Replacing both $m$ vectors by their negatives changes the sign of each side once, so the equation keeps its form.

The inputs are $G_P$ and $G_{AP}$ at small bias and the operating temperature, with contact resistance removed, and $V$ across the junction itself. The sign of $p$ must come from separate information, such as the observed switching direction at a known voltage polarity. The numerical output below lists the main values for the chain test and the worked junction.

## Values computed for the example and the checks

```
CHAIN TEST (hbar = e = hopping = 1)
lead site energies, along/against moment: 0.0, -1.6
barrier site energy: 3.0; angle: 70 degrees
barrier sites 2: relative error of torque formula 3.8e-03
barrier sites 4: relative error of torque formula 8.3e-05
barrier sites 6: relative error of torque formula 1.8e-06
barrier sites 8: relative error of torque formula 3.8e-08
polarization of lead from conductances: 0.4375
polarization of second lead: 0.2947
unequal leads, torque ratio |T_R/T_L|: 1.4843
reversed polarization, torque ratio: -1.0000
three channels, torque / formula: 0.9342
three channels, lower bound / formula: 0.4385
WORKED JUNCTION
diameter: 60 nm
resistance-area product: 5.0 ohm um2
magnetoresistance: 120 %
area: 2.827 e-3 um2
R_P: 1768 ohm
R_AP: 3890 ohm
G_P: 0.5655 mS
G_AP: 0.2570 mS
sqrt(G_P^2-G_AP^2): 0.5037 mS
polarization magnitude: 0.6124
torkance at 90 degrees: 8.288 e-20 N m/V
same torkance: 0.2518 (hbar/2e) per kilo-ohm
bias: 0.1 V
current at 90 degrees: 41.13 uA
torque at 90 degrees: 8.288 e-21 N m
spin delivered per electron: 0.6124 hbar/2
NEGLECTED EFFECTS (rough inputs)
channel spread, lowest torque / formula: 0.612
p_L/p_R = 1.2, torque on R / formula: 1.095
series 50 ohm removed, torkance factor: 1.033
assumed bias halving magnetoresistance: 0.5 V
formula factor at 0.1 V: 0.9943
formula factor at 0.5 V: 0.8764
barrier thickness: 1.0 nm; field: 1.00 MV/cm
barrier height: 1.0 eV; mass: 0.4 m_e
thermal smearing factor at 300 K: 1.0116
assumed electrode wave numbers: 10.5, 4.4 nm^-1
mean transmission per channel: 5.9e-04
clean layer 1.5 nm, surviving part: 0.873
clean layer 100 nm, surviving part: 0.041
decay length 0.5 nm, surviving part: 0.050
```
